# Edge retraction of a germanium-on-insulator film during an anneal

## Problem

A germanium film of thickness $h=$ 10 nm on an insulator is patterned so that it ends at a long straight edge. It is annealed at $T=$ 1000 K for $t=$ 1800 s. Surface diffusion draws the edge back and piles the collected material into a rim.

The following model parameters are assumed:

| Quantity | Assumed value |
|---|---|
| surface diffusivity $D_s$ | 10⁻¹⁰ m²/s |
| isotropic surface energy $\gamma$ | 1 J/m² |
| atomic volume $\Omega$ | 0.02 nm³ |
| mobile atoms per surface area $\nu$ | 10¹⁹ m⁻² |
| surface slope at the contact line $\theta$ | 0.3 |

Find

1. the retraction distance $X$ and the rim height $H$, with their power laws in time;
2. the first correction to $X$ for the finite film thickness;
3. the time at which the valley behind the rim reaches the insulator.

**Premises.** The edge stays straight, slopes are small, and the film is free of stress. Surface diffusion is the only transport, and no atoms leave the film across the contact line. The slope $\theta$ there is constant.

## Solution

### Step 1: Surface diffusion

Let $y(x,t)$ be the film height. The edge starts at $x=0$ and retracts to $x=X(t)$, with film at $x>X$. For small slopes the chemical potential, relative to a flat surface, is $\mu=-\Omega\gamma\,y_{xx}$. The atomic flux is $-(D_s\nu/k_BT)\,\mu_x$. Multiplying by $\Omega$ gives the volume flux per unit edge length:

$$J=B\,y_{xxx},\qquad B=\frac{D_s\gamma\Omega^2\nu}{k_BT}.$$

Conservation of volume, $y_t=-J_x$, then gives

$$y_t=-B\,y_{xxxx}.$$

At the contact line $y=0$, $y_x=\theta$ and $y_{xxx}=0$. Far away $y=h$.

With the data, $B=$ 2.90 × 10⁷ nm⁴/s.

### Step 2: Shape of a large rim

Let $v=dX/dt$ and define a rim length $\ell$ by

$$v=\frac{B}{\ell^3}.$$

Use the coordinate $z=(x-X)/\ell$, which moves with the edge. For a rim much higher than the film, write $y=\theta\ell f(z)$ and treat the profile as steady in this frame. Then $f''''=f'$. Since $f$ vanishes far away, one integration gives

$$f'''=f,\qquad f(0)=0,\quad f'(0)=1.$$

The third contact condition, $f'''(0)=0$, follows from $f(0)=0$. The decaying solution is

$$f=\frac{2}{\sqrt3}\,e^{-z/2}\sin\frac{\sqrt3\,z}{2}.$$

It has unit area, $\int_0^\infty f\,dz=1$. Its maximum is $e^{-\pi/(3\sqrt3)}$. Its first minimum, the valley, lies at $z_v=8\pi/(3\sqrt3)$ and has the value $-e^{-a}$, with $a=4\pi/(3\sqrt3)$.

### Step 3: Volume balance and the power law

The material above the original film level equals the material swept up by the edge. To leading order,

$$\theta\ell^2=hX.$$

Eliminating $\ell$ from $v=B/\ell^3$ gives

$$\frac{dX}{dt}=B\left(\frac{\theta}{hX}\right)^{3/2}.$$

Separate the variables and take $X=0$ at $t=0$. A different starting value adds a constant to $t$, whose relative weight vanishes at long times. The result is

$$\boxed{X_0=\left(\tfrac52Bt\right)^{2/5}\left(\frac{\theta}{h}\right)^{3/5}}$$

The rim length and height follow:

$$\ell_0=\left(\frac{5hBt}{2\theta}\right)^{1/5},\qquad H_0=e^{-\pi/(3\sqrt3)}\,\theta\ell_0\propto t^{1/5}.$$

The units agree: $hBt$ has the unit nm · (nm⁴/s) · s = nm⁵, so $\ell_0$ is in nm. Numerically,

- $\ell_0=$ 337 nm;
- $X_0=\theta\ell_0^2/h=$ 3410 nm;
- $H_0=$ 55.2 nm.

### Step 4: Correction for finite film thickness

The expansion parameter is $h/(\theta\ell)$, which equals 0.0989 for $\ell=\ell_0$. The next term has to include both the film level and the slow growth of the rim. Write

$$y=\theta\ell f(z)+h\,[1+g(z)].$$

From $\theta\ell^2=hX$, the rim length grows at the rate $d\ell/dt=vh/(2\theta\ell)$. Inserting this in the diffusion equation gives, at the next order,

$$g''''-g'=\tfrac12(zf'-f),$$

with $g(0)=-1$, $g'(0)=g'''(0)=0$ and decay far away. The solution is

$$g=\frac{z^2f'}{12}-\frac{zf}{2}+f'',\qquad \int_0^\infty g\,dz=-\frac53.$$

The volume balance becomes

$$X=\frac{\theta\ell^2}{h}-\frac53\ell.$$

Integrating $dt=(\ell^3/B)\,dX$ and keeping the two leading powers of $\ell$ gives

$$Bt=\frac{2\theta}{5h}\ell^5-\frac5{12}\ell^4.$$

Eliminating $\ell$ to the same order yields

$$X\simeq X_0-\frac54\ell_0.$$

The corrected distance is $X=$ 2990 nm.

### Step 5: Pinch-off of the valley

At the valley $f'=0$. The decaying solution obeys $f''=-f-f'$, so $f''(z_v)=e^{-a}$ there. Because $z_v/2=a$, the correction is $g(z_v)=(1+a)e^{-a}$. The valley height is therefore

$$y_v=h\left[1+(1+a)e^{-a}\right]-\theta\ell e^{-a}.$$

It falls as $\ell$ grows and reaches zero when

$$r_p=\frac{\theta\ell_p}{h}=e^a+1+a=\text{14.6}.$$

Inserting $\ell_p=r_ph/\theta$ in the time relation of Step 4 gives

$$t_p=\frac{2r_p^5h^4}{5B\theta^4}\left(1-\frac{25}{24r_p}\right).$$

With the data, $t_p=$ 1.07 × 10⁴ s. This is a two-term estimate, like the corrected distance. The anneal ends before $t_p$, so in this model the valley is still open and the retraction formula applies.

## Answer

- **Retraction:** the two-fifths law gives $X_0=$ 3410 nm, and the thickness correction lowers this to 2990 nm.
- **Rim height:** the leading-order value is $H_0=$ 55.2 nm, growing as $t^{1/5}$.
- **Pinch-off:** the valley reaches the insulator at about $t_p=$ 1.07 × 10⁴ s.

The retraction distance and the pinch-off time scale differently with thickness. At fixed $B$, $\theta$ and $t$, the leading retraction distance varies as $h^{-3/5}$. The pinch-off time varies as $h^4$, so doubling the film thickness multiplies it by 16.

These values belong to the model with the assumed parameters. The power law applies to a rim that is high compared with the film, before pinch-off.